# Removing Higher Time Derivatives from the Nonrelativistic Dirac Lagrangian: a numerical check

```python
"""
Result under test (hbar = c = 1).  For a Dirac particle let
  T = i d/dt - q Phi,  X = sigma.(p - q A),  F = [X, T] = -i q sigma.E .
Eliminating the small component gives K = T - X (2m + T)^(-1) X.
The redefinition phi = S psi, with
  S = 1 - X^2/(8 m^2) + (X^2 T/16 - X F/8)/m^3,
turns K into T - W + O(m^-4), free of extra time derivatives, where
  W = X^2/(2m) + [X,F]/(8 m^2) - X^4/(8 m^3) - F^2/(8 m^3).
The example is a particle in a uniform rotating electric field,
q A = a (cos(w t), sin(w t), 0), with canonical momentum zero.
"""
import numpy as np
import sympy as sp
from scipy.integrate import solve_ivp
from scipy import constants as const


def comm(a, b):
    return a @ b - b @ a


def reduced_w(X, F, m, keep_f2=True):
    X2 = X @ X
    W = X2 / (2*m) + comm(X, F) / (8*m**2) - X2 @ X2 / (8*m**3)
    if keep_f2:
        W = W - F @ F / (8*m**3)
    return W


def order(err, m):
    """Power n in err ~ m^-n, from masses m and 2m."""
    return np.log2(err(m) / err(2*m))


rng = np.random.default_rng(7)


def random_hermitian(n):
    g = rng.normal(size=(n, n)) + 1j*rng.normal(size=(n, n))
    h = g + g.conj().T
    return h / np.linalg.norm(h, 2)


# --- Operator identity, tested with non-commuting Hermitian matrices ---
XA, TA = random_hermitian(4), random_hermitian(4)
FA = comm(XA, TA)
ONE = np.eye(4)


def full_k(m):
    return TA - XA @ np.linalg.inv(2*m*ONE + TA) @ XA


def series_error(m):
    series = (TA - XA @ XA/(2*m) + XA @ TA @ XA/(4*m**2)
              - XA @ TA @ TA @ XA/(8*m**3))
    return np.linalg.norm(full_k(m) - series)


def transform_error(m, third=True):
    S = ONE - XA @ XA/(8*m**2)
    if third:
        S = S + (XA @ XA @ TA/16 - XA @ FA/8)/m**3
    target = TA - reduced_w(XA, FA, m)
    return np.linalg.norm(S.conj().T @ full_k(m) @ S - target)


order_series = order(series_error, 50.0)
order_full = order(transform_error, 50.0)
order_part = order(lambda m: transform_error(m, False), 50.0)
assert abs(order_series - 4) < 0.2
assert abs(order_full - 4) < 0.2
assert abs(order_part - 3) < 0.2

# --- Field commutators acting on an explicit spinor ---
x, y, z, t = sp.symbols("x y z t", real=True)
q = sp.symbols("q", real=True)
xyz = (x, y, z)
Phi = x**2*y + x*z*t + z**2
A = (y*z*t, x**2*t + z*t**2, x*y + x*t**2)
E = [-sp.diff(Phi, xyz[i]) - sp.diff(A[i], t) for i in range(3)]
B = [sp.diff(A[(i+2) % 3], xyz[(i+1) % 3])
     - sp.diff(A[(i+1) % 3], xyz[(i+2) % 3]) for i in range(3)]
sig = [sp.Matrix([[0, 1], [1, 0]]), sp.Matrix([[0, -sp.I], [sp.I, 0]]),
       sp.Matrix([[1, 0], [0, -1]])]
spinor = sp.Matrix([x + sp.I*y*t + z**2, y*z + t*x])


def pi_op(i, f):
    return -sp.I*sp.diff(f, xyz[i]) - q*A[i]*f


def x_op(f):
    out = sp.zeros(2, 1)
    for i in range(3):
        out += sig[i]*pi_op(i, f)
    return out


def t_op(f):
    return sp.I*sp.diff(f, t) - q*Phi*f


def f_op(f):
    return x_op(t_op(f)) - t_op(x_op(f))


def is_zero(v):
    return v.applyfunc(sp.expand) == sp.zeros(2, 1)


sigma_e = sum((sig[i]*E[i] for i in range(3)), sp.zeros(2, 2))
sigma_b = sum((sig[i]*B[i] for i in range(3)), sp.zeros(2, 2))
assert is_zero(f_op(spinor) + sp.I*q*sigma_e*spinor)
div_e = sum(sp.diff(E[i], xyz[i]) for i in range(3))
assert sp.expand(div_e) != 0
right = -q*div_e*spinor
for i in range(3):
    for j in range(3):
        for k in range(3):
            eps = sp.LeviCivita(i, j, k)
            if eps != 0:
                right += q*eps*sig[k]*(pi_op(i, E[j]*spinor)
                                       - E[i]*pi_op(j, spinor))
assert is_zero(x_op(f_op(spinor)) - f_op(x_op(spinor)) - right)
pi_squared = sp.zeros(2, 1)
for i in range(3):
    pi_squared += pi_op(i, pi_op(i, spinor))
assert is_zero(x_op(x_op(spinor)) - pi_squared + q*sigma_b*spinor)
e_squared = sum(e**2 for e in E)
assert is_zero(f_op(f_op(spinor)) + q**2*e_squared*spinor)


# --- Time evolution: full Dirac equation against reduced equation ---
def propagate(rhs, start, t_end):
    sol = solve_ivp(rhs, (0.0, t_end), start.astype(complex),
                    method="DOP853", rtol=1e-12, atol=1e-14)
    assert sol.success
    return sol.y[:, -1]


def dirac_matrix(X, V, m):
    return np.block([[V, X], [X, V - 2*m*np.eye(len(V))]])


X0, X1, V = (random_hermitian(3) for _ in range(3))


def x_time(s):
    return X0 + X1*np.sin(s)


def f_time(s):
    return -1j*X1*np.cos(s) - comm(x_time(s), V)


def redefine(psi, s, m):
    # T psi is O(1/m), so the X^2 T term of S is beyond this accuracy.
    X, F = x_time(s), f_time(s)
    return psi - X @ X @ psi/(8*m**2) - X @ F @ psi/(8*m**3)


def evolution_error(m, keep_f2=True):
    psi0 = np.array([1, 0.5j, -0.3], complex)
    psi0 /= np.linalg.norm(psi0)
    phi0 = redefine(psi0, 0.0, m)
    X, F = x_time(0.0), f_time(0.0)
    # The second time derivative of X vanishes at the initial time.
    t_f = -1j*comm(X1, V)*1.0 - comm(V, F)
    chi0 = (X @ phi0/(2*m) - X @ X @ X @ phi0/(8*m**3)
            + F @ phi0/(4*m**2) - t_f @ phi0/(8*m**3))
    end = 2.0
    full = propagate(lambda s, v: -1j*dirac_matrix(x_time(s), V, m) @ v,
                     np.concatenate([phi0, chi0]), end)
    psi = propagate(lambda s, v: -1j*(V + reduced_w(
        x_time(s), f_time(s), m, keep_f2)) @ v, psi0, end)
    return np.linalg.norm(full[:3] - redefine(psi, end, m))


# i times dF/dt equals i*(-[X1, V]) at the initial time, as used above.
order_time = order(evolution_error, 16.0)
order_no_f2 = order(lambda m: evolution_error(m, False), 16.0)
assert abs(order_time - 4) < 0.5
assert abs(order_no_f2 - 3) < 0.4

# --- Worked example: rotating electric field, energies in units of m ---
a, w, m = 0.2, 0.1, 1.0
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0, -1.0]).astype(complex)
X_rot, V_rot = -a*sx, -w*sz/2


def exact_levels(mass):
    return np.linalg.eigvalsh(dirac_matrix(X_rot, V_rot, mass))[2:]


def reduced_levels(mass):
    H = V_rot + reduced_w(X_rot, -comm(X_rot, V_rot), mass)
    return np.linalg.eigvalsh(H)


levels, vectors = np.linalg.eigh(dirac_matrix(X_rot, V_rot, m))
up, down = levels[2:]
closed = np.array([np.sqrt((m - w/2)**2 + a**2) - m,
                   np.sqrt((m + w/2)**2 + a**2) - m])
assert np.allclose([up, down], closed, atol=1e-13)
red_up, red_down = reduced_levels(m)
kinetic, quartic = a**2/(2*m), -a**4/(8*m**3)
e2_term, so_term = a**2*w**2/(8*m**3), a**2*w/(4*m**2)
common = kinetic + quartic + e2_term
assert np.allclose([red_up, red_down],
                   [common + so_term - w/2, common - so_term + w/2],
                   atol=1e-13)
order_example = order(lambda M: np.linalg.norm(
    exact_levels(M) - reduced_levels(M)), 10.0)
assert abs(order_example - 4) < 0.2

# The laboratory-frame equation must reproduce the rotating-frame level.
period = 2*np.pi/w


def lab_rhs(s, v):
    X = -a*(np.cos(w*s)*sx + np.sin(w*s)*sy)
    return -1j*dirac_matrix(X, np.zeros((2, 2)), m) @ v


state = vectors[:, 2]
final = propagate(lab_rhs, state, period)
lab_error = np.linalg.norm(final + np.exp(-1j*up*period)*state)
assert lab_error < 1e-7

weight = np.linalg.norm(state[:2])**2
weight_formula = 1 - a**2/(4*m**2) - a**2*w/(4*m**3)
assert abs(weight - weight_formula) < 5*(a**4 + a**2*w**2)/m**4

# Truncated Lagrangian with its second time derivative left in place.
g = w/2
coeff = [-a**2/(8*m**3),
         1 + a**2/(4*m**2) + a**2*g/(4*m**3),
         g - a**2/(2*m) - a**2*g/(4*m**2) - a**2*g**2/(8*m**3)]
roots = np.roots(coeff)
physical = roots[np.argmin(abs(roots))].real
spurious = roots[np.argmax(abs(roots))].real
for root in (physical, spurious):
    T_rot = root*np.eye(2) - V_rot
    K_cut = (T_rot - X_rot @ X_rot/(2*m) + X_rot @ T_rot @ X_rot/(4*m**2)
             - X_rot @ T_rot @ T_rot @ X_rot/(8*m**3))
    assert abs(K_cut[0, 0]) < 1e-10*max(1, abs(root))
assert abs(physical - up) < 1e-4
assert np.min(abs(levels - spurious)) > 100*m
assert abs(spurious/(8*m**3/a**2) - 1) < 0.02

prec_exact = up - down + w
prec_reduced = red_up - red_down + w
mc2_kev = const.m_e*const.c**2/const.e/1e3

print("Error orders n, error ~ m^-n (dimensionless)")
print(f"series of K through m^-3: {order_series:.3f}")
print(f"redefinition through m^-3: {order_full:.3f}")
print(f"redefinition through m^-2 only: {order_part:.3f}")
print(f"time evolution, all terms: {order_time:.3f}")
print(f"time evolution, F^2 term omitted: {order_no_f2:.3f}")
print(f"rotating-field levels: {order_example:.3f}")
print("Rotating field; energies in units of m c^2")
print(f"momentum amplitude a: {a:.3f} m c")
print(f"rotation energy hbar w: {w:.3f} m c^2")
print(f"kinetic term a^2/2m: {kinetic:.6f} m c^2")
print(f"quartic term -a^4/8m^3: {quartic:.6f} m c^2")
print(f"electric-square term: {e2_term:.6f} m c^2")
print(f"spin-orbit term, spin up: {so_term:.6f} m c^2")
print(f"frame term, spin up: {-w/2:.6f} m c^2")
print(f"Dirac level, spin up: {up:.8f} m c^2")
print(f"reduced level, spin up: {red_up:.8f} m c^2")
print(f"reduced minus Dirac, up: {red_up-up:.3e} m c^2")
print(f"Dirac level, spin down: {down:.8f} m c^2")
print(f"reduced level, spin down: {red_down:.8f} m c^2")
print(f"reduced minus Dirac, down: {red_down-down:.3e} m c^2")
print(f"negative Dirac levels: {levels[0]:.6f}, {levels[1]:.6f} m c^2")
print(f"precession energy, Dirac: {prec_exact:.8f} m c^2")
print(f"precession energy, reduced: {prec_reduced:.8f} m c^2")
print(f"precession energy, Dirac: {prec_exact*mc2_kev:.4f} keV")
print(f"precession energy, reduced: {prec_reduced*mc2_kev:.4f} keV")
print(f"angle per turn, Dirac: {2*np.pi*prec_exact/w:.6f} rad")
print(f"angle per turn, reduced: {2*np.pi*prec_reduced/w:.6f} rad")
print(f"upper weight, Dirac spin up: {weight:.6f} (dimensionless)")
print(f"upper weight, formula: {weight_formula:.6f} (dimensionless)")
print(f"truncated K, physical root: {physical:.8f} m c^2")
print(f"truncated K, spurious root: {spurious:.4f} m c^2")
print(f"estimate 8m^3/a^2: {8*m**3/a**2:.4f} m c^2")
print(f"laboratory-frame state error: {lab_error:.2e} (dimensionless)")
print("PASS")
```

Printed output:

```
Error orders n, error ~ m^-n (dimensionless)
series of K through m^-3: 3.999
redefinition through m^-3: 4.002
redefinition through m^-2 only: 3.000
time evolution, all terms: 4.013
time evolution, F^2 term omitted: 3.000
rotating-field levels: 4.000
Rotating field; energies in units of m c^2
momentum amplitude a: 0.200 m c
rotation energy hbar w: 0.100 m c^2
kinetic term a^2/2m: 0.020000 m c^2
quartic term -a^4/8m^3: -0.000200 m c^2
electric-square term: 0.000050 m c^2
spin-orbit term, spin up: 0.001000 m c^2
frame term, spin up: -0.050000 m c^2
Dirac level, spin up: -0.02917561 m c^2
reduced level, spin up: -0.02915000 m c^2
reduced minus Dirac, up: 2.561e-05 m c^2
Dirac level, spin down: 0.06887792 m c^2
reduced level, spin down: 0.06885000 m c^2
reduced minus Dirac, down: -2.792e-05 m c^2
negative Dirac levels: -2.068878, -1.970824 m c^2
precession energy, Dirac: 0.00194648 m c^2
precession energy, reduced: 0.00200000 m c^2
precession energy, Dirac: 0.9946 keV
precession energy, reduced: 1.0220 keV
angle per turn, Dirac: 0.122301 rad
angle per turn, reduced: 0.125664 rad
upper weight, Dirac spin up: 0.989275 (dimensionless)
upper weight, formula: 0.989000 (dimensionless)
truncated K, physical root: -0.02917689 m c^2
truncated K, spurious root: 202.1292 m c^2
estimate 8m^3/a^2: 200.0000 m c^2
laboratory-frame state error: 1.17e-15 (dimensionless)
PASS
```
